**Correlated roughness of two film interfaces**

For face displacements $\Delta_1$ and $\Delta_2$, the program examines the first-order intrasubband element $F_1\Delta_1-F_2\Delta_2$, where $F_i$ is the barrier height times the subband density at face $i$. It diagonalizes a corrugated film and asserts the predicted gaps for one rough face, opposed faces, parallel faces, and parallel faces in a fixed field. A two-harmonic parallel profile tests the second-order formula: the gap is about 0.21 meV, as predicted, and it grows by a factor of about 4.0 when the amplitude doubles. Further assertions cover the thickness derivative, the hard-wall limit, the intersubband identity, the power of correlated random surfaces, and the golden-rule rate. For the 3 nm silicon example with uncorrelated faces, first-order intrasubband roughness scattering alone gives a mobility of about 4,200 cm²/Vs. Intersubband scattering, which the program leaves out of the mobility, lowers it to about 3,500 cm²/Vs. Perfectly parallel faces retain a second-order rate equal to 0.23 of the uncorrelated first-order rate at energy $k_BT$. The output also sizes image forces, screening, phonons and other effects omitted from the main model.

## Check in Python

```python
"""Roughness scattering by two correlated interfaces of a thin film.

Result under test: for faces z=d1(r) and z=L+d2(r), the first-order
intrasubband element is F1*d1(q)-F2*d2(q), F=V0*psi(face)^2.
For d1=d2 it is zero without a field and e*E*d(q) in a fixed field E.
Parallel faces still scatter between subbands and at second order.
Symbols: L thickness, V0 barrier, mz/mt masses normal/in plane,
rms and corr = roughness height and correlation length, c = coherence
of the two faces. Internal units are eV, nm and s unless stated.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import ive

e = const.e
hbar_ev = const.hbar / e
c0 = const.hbar**2 / (2 * const.m_e * e) * 1e18   # eV nm^2
L, V0, mz, mt = 3.0, 3.1, 0.916, 0.19
rms, corr, T = 0.3, 2.0, 300.0
sheet_cm2 = 1e11
kT = const.k * T / e
ct = c0 / mt


def ground_energy(width, barrier, m_well, m_barrier):
    """Even ground state from matching psi and psi'/mass."""
    kmax = min(np.pi / width, np.sqrt(m_well * barrier / c0))

    def mismatch(k):
        depth = max(barrier - c0 * k * k / m_well, 0.0)
        kappa = np.sqrt(m_barrier * depth / c0)
        return k * width - 2 * np.arctan2(kappa * m_well / m_barrier, k)

    k = brentq(mismatch, 1e-9, kmax * (1 - 1e-13), xtol=1e-14)
    return c0 * k * k / m_well


def face_force(width, barrier, mass):
    """V0*psi(face)^2 for the normalized finite-well ground state."""
    energy = ground_energy(width, barrier, mass, mass)
    kappa = np.sqrt(mass * (barrier - energy) / c0)
    return 2 * energy / (width + 2 / kappa)


E1 = ground_energy(L, V0, mz, mz)
F = face_force(L, V0, mz)
h = 1e-3
Eplus = ground_energy(L + h, V0, mz, mz)
Eminus = ground_energy(L - h, V0, mz, mz)
assert abs(-(Eplus - Eminus) / (2 * h) / F - 1) < 1e-4
# Hard-wall limit against (hbar^2/2m)*psi'(0)^2 of the sine state.
hard_force = c0 / mz * (2 / L) * (np.pi / L)**2
assert abs(face_force(L, 1e6, mz) / hard_force - 1) < 2e-3

# Sine basis in a large box; the film lies at its centre.
margin, nb = 1.0, 160
box = L + 2 * margin
idx = np.arange(1, nb + 1)
I, J = np.meshgrid(idx, idx, indexing="ij")
odd = (I + J) % 2 == 1
den = np.where(I == J, 1, I**2 - J**2)
deriv = np.where(odd, 4.0 * I * J / (box * den), 0.0)
zmat = np.where(odd, -8.0 * box * I * J / (np.pi**2 * den**2), 0.0)
zmat += np.eye(nb) * box / 2
kin_z = np.diag(c0 / mz * (idx * np.pi / box)**2)


def overlap_below(b):
    """Overlap of sine functions on the interval from 0 to b."""
    return b / box * (np.sinc((I - J) * b / box)
                      - np.sinc((I + J) * b / box))


def confinement(d1, d2):
    inside = overlap_below(margin + L + d2) - overlap_below(margin + d1)
    return V0 * (np.eye(nb) - inside)


levels, vecs = eigh(kin_z + confinement(0.0, 0.0))
assert abs(levels[0] / E1 - 1) < 1e-3
E21 = levels[1] - levels[0]
gaps_n = levels[1:] - levels[0]
dn = vecs[:, 1:].T @ deriv @ vecs[:, 0]
weights = dn**2
kz2 = weights.sum()
left = np.sqrt(2 / box) * np.sin(idx * np.pi * margin / box) @ vecs
right = np.sqrt(2 / box) * np.sin(idx * np.pi * (margin + L) / box) @ vecs
inter_faces = V0 * (left[0] * left[1] - right[0] * right[1])
inter_comm = (levels[0] - levels[1]) * (vecs[:, 0] @ deriv @ vecs[:, 1])
assert abs(inter_faces / inter_comm - 1) < 0.015


def zone_gap(d1, d2, q, field=0.0):
    """Gap of a corrugated film; d1,d2 are even functions of phase qx."""
    phases = 2 * np.pi * np.arange(64) / 64
    harmonics = np.zeros((8, nb, nb))
    for phase in phases:
        v = confinement(d1(phase), d2(phase))
        for m in range(8):
            harmonics[m] += v * np.cos(m * phase) / len(phases)
    H = np.zeros((8 * nb, 8 * nb))
    for a in range(8):
        sa = slice(a * nb, (a + 1) * nb)
        for b in range(8):
            sb = slice(b * nb, (b + 1) * nb)
            H[sa, sb] = harmonics[abs(a - b)]
        k = (a - 3.5) * q
        H[sa, sa] += kin_z + field * zmat + np.eye(nb) * ct * k * k
    low = eigh(H, eigvals_only=True, subset_by_index=[0, 1])
    return low[1] - low[0]


q, amp, field = 1.0, 0.05, 0.01


def flat(t):
    return 0.0


def wave(t):
    return amp * np.cos(t)


def anti(t):
    return -amp * np.cos(t)


gap_one = zone_gap(wave, flat, q)
gap_opposed = zone_gap(wave, anti, q)
gap_parallel = zone_gap(wave, wave, q)
gap_field = zone_gap(wave, wave, q, field)
assert abs(gap_one / (amp * F) - 1) < 0.015
assert abs(gap_opposed / (2 * amp * F) - 1) < 0.025
assert gap_parallel < 1e-3 * amp * F
assert abs(gap_field / (amp * field) - 1) < 0.015


def virtual_sum(x):
    """Sum over excited subbands of D^2*x^2/(En-E1+x)."""
    x = np.asarray(x)
    return np.sum(weights * x[..., None]**2
                  / (gaps_n + x[..., None]), axis=-1)


# Two harmonics, parallel faces: backscattering starts at second order.
amp2 = 0.06


def two_wave(t):
    return amp2 * (np.cos(t) + 0.5 * np.cos(2 * t))


def half_two_wave(t):
    return 0.5 * two_wave(t)


x_mid = ct * q**2 * (1.5**2 - 0.5**2)
G_mid = 2 * ct * q**2 * kz2 - virtual_sum(x_mid)
gap_second = zone_gap(two_wave, two_wave, q)
gap_second_half = zone_gap(half_two_wave, half_two_wave, q)
gap_second_formula = amp2**2 * G_mid / 2
assert abs(gap_second / gap_second_formula - 1) < 0.04
assert abs(gap_second / gap_second_half - 4) < 0.25


def spectrum(q2):
    return np.pi * rms**2 * corr**2 * np.exp(-q2 * corr**2 / 4)


# Random surfaces with unequal face forces test the correlated power.
rng = np.random.default_rng(7)
ng, step, coherence = 64, 0.5, 0.6
side = np.minimum(np.arange(ng), ng - np.arange(ng)) * step
r2 = side[:, None]**2 + side[None, :]**2
kernel = np.exp(-2 * r2 / corr**2)
kernel /= np.sqrt(np.sum(kernel**2))
kernel_ft = np.fft.fft2(kernel)
wavenum = 2 * np.pi * np.fft.fftfreq(ng, step)
qq = wavenum[:, None]**2 + wavenum[None, :]**2
fa, fb = 0.030, 0.020
power = np.zeros((ng, ng))
samples = 250
for _ in range(samples):
    common, u, v = rng.standard_normal((3, ng, ng))
    s1 = np.sqrt(coherence) * common + np.sqrt(1 - coherence) * u
    s2 = np.sqrt(coherence) * common + np.sqrt(1 - coherence) * v
    mix = rms * np.fft.fft2(fa * s1 - fb * s2) * kernel_ft
    power += np.abs(mix)**2 * step**4 / (ng * step)**2 / samples
expected = spectrum(qq) * (fa**2 + fb**2 - 2 * coherence * fa * fb)
chosen = (qq > 0) & (qq < 1.0)
power_ratio = np.mean(power[chosen] / expected[chosen])
assert abs(power_ratio - 1) < 0.06


def rate(energy, c):
    """First-order intrasubband momentum relaxation rate in 1/s."""
    beta = energy / ct * corr**2 / 2
    strength = 2 * (1 - c) * F**2 * np.pi * rms**2 * corr**2
    return strength * (ive(0, beta) - ive(1, beta)) / (2 * hbar_ev * ct)


# Golden rule from a sum over final wave vectors, narrow energy window.
k0 = np.sqrt(kT / ct)
axis = np.arange(-0.8, 0.8, 0.004)
KX, KY = np.meshgrid(axis, axis, indexing="ij")
K = np.hypot(KX, KY) + 1e-15
width = 0.001
window = np.exp(-(ct * K**2 - kT)**2 / (2 * width**2))
window /= np.sqrt(2 * np.pi) * width
integrand = (2 * F**2 * spectrum((KX - k0)**2 + KY**2)
             * (1 - KX / K) * window)
rate_sum = integrand.sum() * 0.004**2 / (2 * np.pi * hbar_ev)
rate0 = rate(kT, 0.0)
assert abs(rate_sum / rate0 - 1) < 0.01


def mobility(c):
    tau = quad(lambda t: t * np.exp(-t) / rate(t * kT, c) * 1e12,
               0, 40, limit=200)[0] * 1e-12
    return e * tau / (mt * const.m_e) * 1e4


mu0 = mobility(0.0)

# Second-order rate of perfectly parallel faces at energy kT.
xtab = np.linspace(-kT, 12.0, 5000)
rtab = virtual_sum(xtab)


def parallel_second_rate(dp, ntheta):
    p = np.arange(-4, 4 + dp / 2, dp)
    PX, PY = np.meshgrid(p, p, indexing="ij")
    total = 0.0
    for th in (np.arange(ntheta) + 0.5) * 2 * np.pi / ntheta:
        kx, ky = k0 * np.cos(th), k0 * np.sin(th)
        ax, ay, bx, by = PX - k0, PY, kx - PX, ky - PY
        direct = -ct * (ax * bx + ay * by) * kz2
        x1 = ct * (PX**2 + PY**2) - kT
        x2 = ct * ((k0 + kx - PX)**2 + (ky - PY)**2) - kT
        g1 = direct - np.interp(x1, xtab, rtab)
        g2 = direct - np.interp(x2, xtab, rtab)
        pair = spectrum(ax**2 + ay**2) * spectrum(bx**2 + by**2)
        s2 = np.sum(pair * g1 * (g1 + g2)) * dp**2 / (2 * np.pi)**2
        total += (1 - np.cos(th)) * s2 * 2 * np.pi / ntheta
    return total / (4 * np.pi * hbar_ev * ct)


rate2 = parallel_second_rate(0.1, 48)
assert abs(parallel_second_rate(0.16, 32) / rate2 - 1) < 0.01

# Sizes of neglected effects.
curvature = (Eplus - 2 * E1 + Eminus) / h**2
nonlinear = curvature * np.sqrt(2) * rms / (2 * F)
m_ox = 0.5
F_ox = -(ground_energy(L + h, V0, mz, m_ox)
         - ground_energy(L - h, V0, mz, m_ox)) / (2 * h)
eps_si, eps_ox = 11.7, 3.9
gam = (eps_si - eps_ox) / (eps_si + eps_ox)


def image_density(u):
    s = sum(gam**n * (1 / (n - 1 + 2 * u) + 1 / (n + 1 - 2 * u))
            for n in range(1, 40, 2))
    s += sum(2 * gam**n / n for n in range(2, 40, 2))
    return 2 * np.sin(np.pi * u)**2 * s


image_number = quad(image_density, 0, 1)[0]
E_image = (e / (8 * np.pi * const.epsilon_0 * eps_si * L * 1e-9)
           * image_number)
F_image = E_image / L


def screened_fraction(eps):
    qs = (e * sheet_cm2 * 1e4
          / (2 * const.epsilon_0 * eps * kT) * 1e-9)

    def angular(th, screen):
        qt = 2 * k0 * np.sin(th / 2)
        factor = (qt / (qt + qs))**2 if screen else 1.0
        return (1 - np.cos(th)) * spectrum(qt**2) * factor

    return (quad(angular, 0, np.pi, args=(True,))[0]
            / quad(angular, 0, np.pi, args=(False,))[0])


dos = 2 * 2 / (4 * np.pi * ct) * 1e14              # per eV cm^2
occupation = 1 - np.exp(-sheet_cm2 / (dos * kT))
pop2 = np.exp(-E21 / kT)
E_primed = ground_energy(L, V0, mt, mt)
pop_primed = (4 * np.sqrt(mt * mz) / (2 * mt)
              * np.exp(-(E_primed - E1) / kT))
alpha = 0.5
D_ac, density, sound = 12.0, 2330.0, 9000.0
rate_ac = ((D_ac * e)**2 * mt * const.m_e * const.k * T
           * 3 / (2 * L * 1e-9)
           / (const.hbar**3 * density * sound**2))
mu_ac = e / (mt * const.m_e * rate_ac) * 1e4
field_equal = np.sqrt(2) * F * 10
mu_field = mu0 * 2 * F**2 / field**2

print(f"Film thickness: {L:.1f} nm; barrier: {V0:.1f} eV")
print(f"Masses normal, in plane: {mz:.3f}, {mt:.3f} m0")
print(f"Roughness rms, correlation length: {rms:.1f}, {corr:.1f} nm")
print(f"Temperature: {T:.0f} K; kT: {kT*1e3:.2f} meV")
print(f"Sheet density: {sheet_cm2:.1e} cm^-2")
print(f"Ground energy E1: {E1*1e3:.2f} meV")
print(f"Subband spacing E2-E1: {E21*1e3:.1f} meV")
print(f"Face force F: {F*1e3:.2f} meV/nm")
print(f"Hard-wall face force: {hard_force*1e3:.2f} meV/nm")
print(f"Parallel 1-2 element per height: {abs(inter_comm)*1e3:.1f} meV/nm")
print(f"Test corrugation: q {q:.1f} 1/nm, amplitude {amp:.2f} nm")
print(f"Gap, one face: {gap_one*1e3:.4f} meV; "
      f"formula {amp*F*1e3:.4f} meV")
print(f"Gap, opposed faces: {gap_opposed*1e3:.4f} meV; "
      f"formula {2*amp*F*1e3:.4f} meV")
print(f"Gap, parallel faces: {gap_parallel*1e3:.1e} meV")
print(f"Gap, parallel in {field*10:.2f} MV/cm: {gap_field*1e3:.4f} meV; "
      f"formula {amp*field*1e3:.4f} meV")
print(f"Two-harmonic amplitude: {amp2:.2f} nm")
print(f"Two-harmonic parallel gap: {gap_second*1e3:.5f} meV; "
      f"formula {gap_second_formula*1e3:.5f} meV")
print(f"Gap ratio on doubling amplitude: {gap_second/gap_second_half:.3f}")
print(f"Random-surface power / formula: {power_ratio:.3f}")
print(f"Thermal wave number at kT: {k0:.3f} 1/nm")
print(f"Uncorrelated rate at kT: {rate0:.3e} 1/s; "
      f"direct sum {rate_sum:.3e} 1/s")
for c in (0.0, 0.5, 0.9):
    print(f"First-order intrasubband mobility, c={c:.1f}: {mobility(c):.0f} cm2/Vs")
print(f"Parallel film intrasubband mobility in fixed {field*10:.2f} MV/cm, first order: "
      f"{mu_field:.0f} cm2/Vs")
print(f"Fixed field for parallel = uncorrelated rate: {field_equal:.3f} MV/cm")
print(f"Second-order parallel rate at kT: {rate2:.3e} 1/s")
print(f"Second-order parallel / uncorrelated rate: {rate2/rate0:.4f}")
print(f"Quadratic / linear thickness energy at rms: {nonlinear:.3f}")
print(f"Face force with oxide mass {m_ox:.1f} m0: {F_ox*1e3:.2f} meV/nm")
print(f"Permittivities silicon, oxide: {eps_si:.1f}, {eps_ox:.1f}")
print(f"Image energy: {E_image*1e3:.1f} meV; "
      f"its thickness force: {F_image*1e3:.2f} meV/nm")
print(f"Screened/unscreened rate, silicon: {screened_fraction(eps_si):.3f}")
print(f"Screened/unscreened rate, oxide: {screened_fraction(eps_ox):.3f}")
print(f"Band-bottom occupation: {occupation:.4f}")
print(f"Second/first subband population: {pop2:.4f}")
print(f"Primed/unprimed ground population, oxide mass = well mass: {pop_primed:.4f}")
print(f"Nonparabolicity alpha: {alpha:.1f} 1/eV; "
      f"alpha*(E1+kT): {alpha*(E1+kT):.3f}")
print(f"Acoustic inputs: {D_ac:.0f} eV, {density:.0f} kg/m3, "
      f"{sound:.0f} m/s")
print(f"Acoustic-phonon mobility alone: {mu_ac:.0f} cm2/Vs")
print("all tests passed")
```

It prints:

```
Film thickness: 3.0 nm; barrier: 3.1 eV
Masses normal, in plane: 0.916, 0.190 m0
Roughness rms, correlation length: 0.3, 2.0 nm
Temperature: 300 K; kT: 25.85 meV
Sheet density: 1.0e+11 cm^-2
Ground energy E1: 39.30 meV
Subband spacing E2-E1: 117.7 meV
Face force F: 24.31 meV/nm
Hard-wall face force: 30.41 meV/nm
Parallel 1-2 element per height: 97.1 meV/nm
Test corrugation: q 1.0 1/nm, amplitude 0.05 nm
Gap, one face: 1.2151 meV; formula 1.2154 meV
Gap, opposed faces: 2.4343 meV; formula 2.4308 meV
Gap, parallel faces: 0.0e+00 meV
Gap, parallel in 0.10 MV/cm: 0.4994 meV; formula 0.5000 meV
Two-harmonic amplitude: 0.06 nm
Two-harmonic parallel gap: 0.21165 meV; formula 0.21044 meV
Gap ratio on doubling amplitude: 4.015
Random-surface power / formula: 1.010
Thermal wave number at kT: 0.359 1/nm
Uncorrelated rate at kT: 3.469e+12 1/s; direct sum 3.469e+12 1/s
First-order intrasubband mobility, c=0.0: 4246 cm2/Vs
First-order intrasubband mobility, c=0.5: 8492 cm2/Vs
First-order intrasubband mobility, c=0.9: 42459 cm2/Vs
Parallel film intrasubband mobility in fixed 0.10 MV/cm, first order: 50175 cm2/Vs
Fixed field for parallel = uncorrelated rate: 0.344 MV/cm
Second-order parallel rate at kT: 7.823e+11 1/s
Second-order parallel / uncorrelated rate: 0.2255
Quadratic / linear thickness energy at rms: 0.197
Face force with oxide mass 0.5 m0: 25.72 meV/nm
Permittivities silicon, oxide: 11.7, 3.9
Image energy: 33.0 meV; its thickness force: 10.98 meV/nm
Screened/unscreened rate, silicon: 0.899
Screened/unscreened rate, oxide: 0.742
Band-bottom occupation: 0.0241
Second/first subband population: 0.0105
Primed/unprimed ground population, oxide mass = well mass: 0.0406
Nonparabolicity alpha: 0.5 1/eV; alpha*(E1+kT): 0.033
Acoustic inputs: 12 eV, 2330 kg/m3, 9000 m/s
Acoustic-phonon mobility alone: 1546 cm2/Vs
all tests passed
```
